\section*{Band-Filling Error of a Shallow Donor in a 1000 Cubic Angstrom Supercell}

\section{What the supercell gets wrong}

Suppose that the formation energy of a neutral shallow donor in an oxide is computed in a supercell of $1000\ \text{\AA}^3$ with a dense mesh of wave vectors, and the total energy is used as it comes out. The donor electron has gone into the conduction band. Because the cell is repeated, there is one such electron in every cell, and the Pauli principle forces these electrons up into the band. For a band mass of $0.3\,m_e$ this adds about $0.73$ eV to the energy per cell. A single donor in a large crystal has no such cost: its electron can sit at the band edge, or slightly below it, bound to the donor.

The error also moves the donor level. Let $E^f_0$ be the formation energy of the neutral donor and $E^f_+(\mu)=E^f_+(0)+\mu$ that of the ionized donor, where $\mu$ is the electron chemical potential measured from the conduction band edge. The charge state changes where the two are equal, at
\begin{equation}
\mu_{+/0}=E^f_0-E^f_+(0).
\end{equation}
With $E^f_+(0)$ held fixed, an excess of $0.73$ eV in $E^f_0$ raises the apparent donor level by $0.73$ eV.

\section{Back of the envelope}

Take a cubic cell of side $L=10$ \AA. One electron per cell, with two spin states for each wave vector, fills half of the first Brillouin zone. The zone reaches from $-\pi/L$ to $\pi/L$ along each axis, and a sphere of half its volume nearly touches the faces. The highest filled wave number is therefore about $\pi/L$. With $\hbar^2/2m_e=3.810$ eV\,\AA$^2$, the energy there is
\begin{equation}
\frac{\hbar^2}{2m}\left(\frac{\pi}{L}\right)^2
=\frac{3.810}{0.3}\times\left(\frac{3.1416}{10}\right)^2\ \text{eV}
=1.25\ \text{eV}.
\end{equation}
In a filled sphere the mean of $k^2$ is three fifths of its largest value, so the mean energy is about $0.75$ eV. The derivation below replaces the guess $\pi/L$ by the actual radius and shows what the result depends on.

\section{Controlled derivation}

\subsection{Definition and assumptions}

The band is parabolic and isotropic with mass $m$, has a single minimum, and is equally filled for both spins. The electron is in a band state and not in a localized defect level. The levels $\varepsilon_{n\mathbf k}$ are those of the host band, measured from its edge $\varepsilon_c$. If they are taken instead from the self-consistent defect cell, its cell-averaged electrostatic potential must be aligned with that of the host. Aligning on a site far from the donor is not the same: for the screened donor array treated below, the electron potential energy at the cell corner lies $0.13$ eV above the average. Such eigenvalues also contain the exchange shift among the donor electrons, whose mean in Hartree-Fock is twice the energy $E_x$ found below, so their sum is not the filling term alone. With mesh weights $w_{\mathbf k}$ that sum to one, the band-filling error per cell is
\begin{equation}
\Delta E=\sum_{\mathbf k}w_{\mathbf k}\sum_{n\sigma}f_{n\sigma\mathbf k}\,
(\varepsilon_{n\mathbf k}-\varepsilon_c),\qquad
\sum_{\mathbf k}w_{\mathbf k}\sum_{n\sigma}f_{n\sigma\mathbf k}=1.
\label{eq:def}
\end{equation}
Here $n$ runs over the conduction bands of the supercell, $\sigma$ over the spins, and $f$ is the occupation, between 0 and 1. The second relation says that there is one donor electron per cell. To remove this part of the error, $\Delta E$ is subtracted from the neutral formation energy.

\subsection{Counting and averaging}

For dense sampling the sum over $\mathbf k$ becomes an integral over the zone, with $V/(2\pi)^3$ states per cell, per spin and per unit volume of $\mathbf k$ space. The supercell has many bands because the host band is folded into its small zone. Folding only relabels states: every free wave vector is one zone vector plus one reciprocal lattice vector. The zone integral over all folded bands is thus a single integral over all $\mathbf k$ space, and the lowest states in it form a sphere of radius $k_F$, whatever the shape of the cell. Counting one electron gives
\begin{equation}
1=2\,\frac{V}{(2\pi)^3}\,\frac{4\pi k_F^3}{3}=\frac{Vk_F^3}{3\pi^2}
\quad\Longrightarrow\quad
k_F=\left(\frac{3\pi^2}{V}\right)^{1/3}.
\label{eq:kf}
\end{equation}
The energy of the filled sphere is
\begin{align}
\Delta E&=2\,\frac{V}{(2\pi)^3}\int_0^{k_F}4\pi k^2\,\frac{\hbar^2k^2}{2m}\,dk
=\frac{V}{\pi^2}\,\frac{\hbar^2}{2m}\,\frac{k_F^5}{5}\nonumber\\
&=\frac{3}{k_F^3}\,\frac{\hbar^2}{2m}\,\frac{k_F^5}{5}
=\frac35\,\frac{\hbar^2k_F^2}{2m},
\end{align}
where $V/\pi^2=3/k_F^3$ follows from Eq.~(\ref{eq:kf}). Hence
\begin{equation}
\boxed{\Delta E=\frac35E_F=\frac35\,\frac{\hbar^2}{2m}
\left(\frac{3\pi^2}{V}\right)^{2/3}}
\label{eq:main}
\end{equation}
with $E_F=\hbar^2k_F^2/2m$. The error is the mean energy of the filled states, not the Fermi energy.

\subsection{The numbers}

For $V=1000\ \text{\AA}^3$,
\begin{align}
k_F&=(0.029609)^{1/3}\ \text{\AA}^{-1}=0.3094\ \text{\AA}^{-1},\\
E_F&=\frac{3.810\times0.3094^2}{0.3}\ \text{eV}=1.216\ \text{eV},\\
\Delta E&=0.6\times1.216\ \text{eV}=0.73\ \text{eV}.
\end{align}
In a cubic cell $k_FL/\pi=(3/\pi)^{1/3}=0.985$ for any $L$. The sphere just fits inside the first zone, which is why the guess $\pi/L$ came within a few per cent.

\subsection{Two other cases}

If the donor electrons are all forced into one spin, the factor 2 in Eq.~(\ref{eq:kf}) is missing. Then $k_F^3$ doubles, and the energy is multiplied by $2^{2/3}$, giving $1.16$ eV. The spin treatment must therefore be known before Eq.~(\ref{eq:main}) is used.

If the band has masses $m_x,m_y,m_z$ along its principal axes, define $m_d=(m_xm_ym_z)^{1/3}$ and $k_i=q_i\sqrt{m_i/m_d}$. Then
\begin{equation}
\sum_i\frac{\hbar^2k_i^2}{2m_i}=\frac{\hbar^2q^2}{2m_d},\qquad
d^3k=\sqrt{\frac{m_xm_ym_z}{m_d^3}}\;d^3q=d^3q .
\end{equation}
Both the counting and the averaging are unchanged in the variable $\mathbf q$, so $m$ is replaced by $m_d$.

\section{Comparison with explicit filling}

Equation~(\ref{eq:def}) can be evaluated directly by listing the folded free-electron levels on a mesh and filling the lowest. For the cubic cell this gives the following errors.
\begin{center}
\begin{tabular}{lcc}
Mesh & $\Gamma$-centred (eV) & half-shifted (eV)\\
$1\times1\times1$ & 0.000 & --\\
$2\times2\times2$ & 0.940 & 0.940\\
$3\times3\times3$ & 0.784 & --\\
$4\times4\times4$ & 0.725 & 0.705\\
$8\times8\times8$ & 0.726 & 0.734\\
$16\times16\times16$ & 0.729 & --\\
$32\times32\times32$ & 0.729 & --
\end{tabular}
\end{center}

The first rows can be worked out by hand. With $\Gamma$ alone, the electron occupies the band bottom and the filling energy is zero. A $\Gamma$-centred $2\times2\times2$ mesh has eight points and so holds eight electrons in four orbital states. One is the state at $\Gamma$; the other three lie at the next level, with energy $(\hbar^2/2m)(\pi/L)^2$. The mean is
\begin{equation}
\frac34\,\frac{\hbar^2}{2m}\left(\frac{\pi}{L}\right)^2
=\frac34\times1.253\ \text{eV}=0.940\ \text{eV}.
\end{equation}
On the half-shifted mesh all eight points have $|k_x|=|k_y|=|k_z|=\pi/2L$, so every filled state has $k^2=3(\pi/2L)^2=\tfrac34(\pi/L)^2$. The two meshes agree with each other and both miss the dense limit by $0.21$ eV. Agreement between two coarse meshes is thus no proof of convergence. On a coarse mesh the correction should be computed from Eq.~(\ref{eq:def}) with the occupations of that same mesh, because the filling term in the calculated total energy is that sum over host band levels and not its dense limit.

The independence of cell shape was tested on $24\times24\times24$ meshes at fixed volume. A cell with sides in the ratio $1:1:2$ and a face-centred cubic cell both give $0.729$ eV. So does the cubic cell with masses $0.25$, $0.25$ and $0.432\,m_e$, for which $m_d=0.300\,m_e$. Filling one spin only gives $1.158$ eV, as the factor $2^{2/3}$ requires.

\section{How large a cell would be needed}

At fixed mass Eq.~(\ref{eq:main}) falls as $V^{-2/3}$. To bring the filling error down to $0.05$ eV,
\begin{equation}
V=1000\left(\frac{0.7293}{0.05}\right)^{3/2}\text{\AA}^3
\approx5.6\times10^4\ \text{\AA}^3 ,
\end{equation}
a cube of side $38$ \AA. At a rough $12\ \text{\AA}^3$ per atom, this means about 4600 atoms instead of 83. Enlarging the cell therefore removes the filling term only slowly; the total error can fall faster, because other terms partly cancel it. At that size the filling energy is also no larger than the donor binding energy found below, so the free-band model can no longer be relied on for the whole energy of the donor.

\section{What the parabolic band leaves out}

The following estimates use rough values for zinc oxide: a static relative permittivity $\epsilon_r=9$ and a band gap $E_g=3.4$ eV. Write $C=e^2/4\pi\epsilon_0$.

\subsection{Is the electron really in a band?}

For an isolated donor with potential $-C/\epsilon_rr$, try the radial function $u=re^{-r/a}$. Since $u''=(1/a^2-2/ar)u$, the radial equation gives
\begin{equation}
-\frac{\hbar^2}{2ma^2}+\frac1r\left(\frac{\hbar^2}{ma}-\frac{C}{\epsilon_r}\right)=E .
\end{equation}
The term in $1/r$ must vanish, so $a=\epsilon_r\hbar^2/mC=15.9$ \AA, and the binding energy is $\hbar^2/2ma^2=0.050$ eV. The orbit radius exceeds the $10$ \AA\ between neighbouring donors, and the binding energy is small beside $E_F$. Filling a band is the appropriate picture here. For a deep level, with an orbit well inside the cell, it is not, and Eq.~(\ref{eq:main}) must not be applied.

The periodic donor potential still disturbs the band. With its cell average set to zero, it has no diagonal element between plane waves, so a non-degenerate level shifts only from second order on. Degenerate levels on the zone faces shift in first order, here by about $0.05$ eV, which matters on a coarse mesh that contains them. With dense sampling, diagonalizing the screened Coulomb array in plane waves lowers the mean filled energy by $6$ meV and the $\Gamma$ level by $5$ meV. This potential has no short-range part; a real donor core may do more.

\subsection{Band shape and temperature}

Filling up to $1.2$ eV reaches beyond the parabolic bottom of the band. A two-band estimate is
\begin{equation}
E(1+\alpha E)=\frac{\hbar^2k^2}{2m},\qquad
\alpha=\frac{(1-m/m_e)^2}{E_g}=\frac{0.7^2}{3.4\ \text{eV}}=0.144\ \text{eV}^{-1}.
\end{equation}
Averaging the positive root over the same sphere gives $0.66$ eV, which is $0.07$ eV below the parabolic value. The second decimal of $0.73$ eV thus belongs to the model and not to the material. A supercell also fills the band of the functional used, not the measured one, so $m$ and $E_g$ must be taken from that functional. Semilocal functionals give zinc oxide a gap below $1$ eV. Diagonalizing the two-band Hamiltonian at the same mass gives $0.66$ eV for a gap of $3.4$ eV but $0.56$ eV for a gap of $0.8$ eV. The mass matters as much: since $\Delta E$ varies as $1/m$, an uncertainty of ten per cent in $m$ also changes it by about $0.07$ eV. Thermal occupation at $300$ K, where $k_BT=0.026$ eV, raises the mean by just $1.4$ meV. The rise grows about as the square of the width, so a Fermi smearing of $0.1$ eV adds $20$ meV.

\subsection{Electrostatics and exchange}

Filling is not the whole finite-size error. Spread the electron uniformly over the cell and place the donor charge $+e$ at its centre. The electrostatic energy is half the integral of charge density times potential. If the potential has zero cell average, the uniform charge contributes nothing, and what remains is half the donor charge times the potential of everything else at its site, without the donor's own field. For a simple cubic array,
\begin{equation}
E_{\rm es}=-\frac{2.8373\,C}{2\epsilon_rL}=-0.227\ \text{eV}.
\end{equation}

Exchange lowers the energy further. In a filled Fermi sphere, electrons of equal spin, half of the total density $1/V$, are depleted around a given electron by the fraction $[3j_1(x)/x]^2$, where $x=k_Fr$ and $j_1$ is a spherical Bessel function. Half the interaction with this missing charge is
\begin{align}
E_x&=-\frac12\,\frac{1}{2V}\,\frac{C}{\epsilon_r}
\int_0^\infty\frac{4\pi r^2}{r}\left[\frac{3j_1(k_Fr)}{k_Fr}\right]^2dr
=-\frac{\pi C}{V\epsilon_rk_F^2}\int_0^\infty\frac{9j_1(x)^2}{x}\,dx\nonumber\\
&=-\frac{9\pi C}{4V\epsilon_rk_F^2}
=-\frac{3Ck_F}{4\pi\epsilon_r}=-0.118\ \text{eV}.
\end{align}
The integral over $x$ equals $9/4$, and the last form uses $1/V=k_F^3/3\pi^2$.

Relative to an isolated ionized donor and an electron at the band edge, the three terms add up to
\begin{equation}
0.729-0.227-0.118=0.384\ \text{eV}.
\end{equation}
On the same scale the isolated neutral donor lies at $-0.050$ eV. In this uniform-density model the neutral cell is therefore $0.43$ eV too high, and subtracting the filling term alone would leave it about $0.3$ eV too low. These figures are rough: correlation is omitted, and a given density functional treats exchange differently. The static permittivity assumes that the ions have relaxed. That is reasonable for the fixed donor charge, but the ions cannot follow the exchange hole around a moving electron. With an electronic permittivity of about $4$ in the exchange term alone, $E_x$ becomes $-0.27$ eV, and the two figures change from $0.43$ and $0.3$ eV to $0.29$ and $0.44$ eV. The figures do show that $0.73$ eV is the filling part of the error and should not be quoted as the total.

\section{The real material}

The mass, permittivity and gap are of the size found in zinc oxide, one of the oxides used in resistive memory. The density is the unusual parameter: one donor per $1000\ \text{\AA}^3$ is $10^{21}$ cm$^{-3}$, which is extremely heavy doping. In a sample that really had this electron density, the filling would be a physical effect and should be kept. It is an error when the cell is meant to represent a dilute donor, and for that case the filling term has no counterpart in the dilute crystal. Neither have the electrostatic and exchange terms at their supercell size, which offset part of it, so subtracting the filling term alone does not give the dilute energy. The assumption that defects in memory oxides may break most severely is that of a band electron. If a vacancy holds its electron in a localized gap state, the conduction band stays empty and the band-filling correction is zero. Before correcting, one should therefore check that the occupied level follows the host conduction band across the zone and that its density extends over the cell.

\section*{Computed results}
\begin{verbatim}
supercell volume: 1000 angstrom^3
cubic cell side: 10.000 angstrom
rough number of atoms in cell: 83
band mass: 0.30 m_e
hbar^2/(2 m_e): 3.8100 eV angstrom^2
electron density: 1.000e+21 cm^-3
Fermi wave number: 0.3094 angstrom^-1
Fermi wave number / cubic zone half-width: 0.9847
Fermi energy above band edge: 1.2155 eV
band-filling error, formula: 0.7293 eV
band-filling error, formula: 729 meV
states per cell and spin below Fermi energy, 32^3 mesh: 0.4997
filling error, Gamma-centred 1x1x1: 0.0000 eV
filling error, Gamma-centred 2x2x2: 0.9401 eV
filling error, Gamma-centred 3x3x3: 0.7840 eV
filling error, Gamma-centred 4x4x4: 0.7246 eV
filling error, Gamma-centred 8x8x8: 0.7259 eV
filling error, Gamma-centred 16x16x16: 0.7294 eV
filling error, Gamma-centred 32x32x32: 0.7293 eV
filling error, half-shifted 2x2x2: 0.9401 eV
filling error, half-shifted 4x4x4: 0.7051 eV
filling error, half-shifted 8x8x8: 0.7344 eV
filling error, 1:1:2 cell, 24^3 mesh: 0.7294 eV
filling error, fcc cell, 24^3 mesh: 0.7294 eV
anisotropic test masses: 0.25, 0.25, 0.432 m_e
density-of-states mass of that band: 0.3000 m_e
filling error, anisotropic band, 24^3 mesh: 0.7292 eV
filling error, full spin polarization, formula: 1.1577 eV
filling error, full spin polarization, mesh: 1.1577 eV
target filling error: 0.050 eV
volume for target error: 55705 angstrom^3
cubic side for target error: 38.2 angstrom
rough atom count for target error: 4642
filling error at that volume, 16^3 mesh: 0.0500 eV
rough band gap: 3.4 eV
non-parabolicity coefficient: 0.1441 eV^-1
filling error with non-parabolic band: 0.6566 eV
change from non-parabolicity: -0.0727 eV
temperature: 300 K
thermal energy kT: 0.0259 eV
change from thermal occupation: 1.36 meV
rough static relative permittivity: 9.0
donor-potential shift of mean energy: -6.3 meV
donor-potential shift of Gamma level: -4.6 meV
cubic Madelung constant: 2.8373
donor-array electrostatic energy: -0.2270 eV
screened exchange energy: -0.1182 eV
filling + electrostatic + exchange: 0.3841 eV
hydrogenic donor orbit radius: 15.88 angstrom
hydrogenic donor binding energy: 0.0504 eV
donor binding energy, radial grid: 0.0504 eV
\end{verbatim}
